Binding energy and mass of the Fröhlich polaron in three polar crystals

**Problem**

A conduction electron moves in a polar cubic crystal with two atoms per primitive cell, at zero temperature. Model it by an isotropic parabolic band of bare mass m, coupled to one longitudinal optical (LO) phonon branch of constant energy ħω, with the crystal treated as a dielectric continuum of constants ε∞ (ions clamped) and ε_s (ions relaxed). SI units are used, with vacuum permittivity ε_v and electron charge −e. The data below are rough recalled values of two figures, a being the cubic lattice constant of the fcc lattice:

GaAs: ε∞ ≈ 11, ε_s ≈ 13, ħω ≈ 36 meV, m ≈ 0.067 m_e, a ≈ 5.7 Å
CdTe: ε∞ ≈ 7.1, ε_s ≈ 10, ħω ≈ 21 meV, m ≈ 0.090 m_e, a ≈ 6.5 Å
LiF: ε∞ ≈ 1.9, ε_s ≈ 9.0, ħω ≈ 82 meV, m ≈ 0.85 m_e, a ≈ 4.0 Å

Find for each crystal the dimensionless coupling constant, the polaron radius, the binding energy E_b (the lowering of the ground state below the band minimum) and the mass enhancement m*/m, and decide which numbers can be trusted.

**First estimate by scaling**

The ions respond in a time of order 1/ω. An electron confined to a region of size r moves on the time scale ħ/(ħ²/2mr²), and the ions can follow it only when this is longer than 1/ω. The dividing length has ħ²/2mr² = ħω:

r_p = √(ħ/2mω).

Far from the electron the Coulomb potential is screened by ε_s, while with clamped ions it would be screened by ε∞. The ionic part of the potential energy of an electron charge at distance r is the difference, −e²/(4πε_v ε* r), with

1/ε* = 1/ε∞ − 1/ε_s.

Cut off at r_p, it gives a well of depth U = e²/(4πε_v ε* r_p). A linear medium displaced by x has energy ½κx² − Fx, whose minimum −F²/2κ is half of the interaction term −F²/κ. The estimate is then E_b ~ U/2 = αħω, which defines

α = e²/(8πε_v ε* r_p ħω).

With the Bohr radius a₀ and Ry = e²/(8πε_v a₀) = ħ²/(2m_e a₀²), this is α = (1/ε*)(Ry/ħω)(a₀/r_p), and a₀²/r_p² = (m/m_e)ħω/Ry, so

α = (1/ε*) √((m/m_e) Ry/ħω).

A distortion energy of order αħω means of order α phonons, which the electron drags along, so m*/m − 1 ~ α. Scaling fixes none of the numerical factors.

With Ry = 13.6057 eV and ħ²/2m_e = 3.8100 eV Å², GaAs has 1/ε* = 1/11 − 1/13 = 0.01399 and √(0.067 × 13.6057/0.036) = 5.032, so α = 0.01399 × 5.032 = 0.0704, and r_p = √(3.8100/(0.067 × 0.036)) Å = 39.7 Å. In the same way

CdTe: α = 0.04085 × 7.636 = 0.312, r_p = 44.9 Å
LiF: α = 0.41520 × 11.876 = 4.93, r_p = 7.39 Å

and αħω is 2.5 meV, 6.5 meV and 404 meV for the three crystals.

**Solution: the coupling**

No closed solution at general α is obtained here. What can be obtained exactly are the coefficients of its expansion in α and variational bounds valid for every α.

The polarization is linear in the phonon operators, so in a crystal of volume Ω

H = p²/2m + ħω Σ_q b_q†b_q + Σ_q V_q (e^{iq·r} b_q + e^{−iq·r} b_q†),

where V_q is made real by absorbing its phase into b_q. To find V_q, replace the electron by a fixed charge −e n(r), so that e^{iq·r} becomes the number ρ_q = ∫ n(r) e^{iq·r} d³r. Completing the square in each mode,

ħω b†b + V(ρb + ρ*b†) = ħω (b + Vρ*/ħω)†(b + Vρ*/ħω) − V²|ρ|²/ħω,

shows that relaxing the ions gains Σ_q V_q²|ρ_q|²/ħω. Electrostatics gives the same gain. From div D = −e n with D longitudinal, |D_q| = e|ρ_q|/q, and Parseval's theorem turns the field energy ∫D²/(2ε_v ε) d³r into (e²/2ε_v εΩ) Σ_q |ρ_q|²/q². Relaxation changes ε∞ to ε_s and lowers this by (e²/2ε_v ε*Ω) Σ_q |ρ_q|²/q². The two gains must agree for every n(r), and isotropy gives V_q = V_{−q}, hence the Fröhlich coupling

V_q² = e²ħω/(2ε_v Ω ε* q²).

The sum becomes Σ_q → (Ω/2π²) ∫ q² dq ⟨…⟩, with ⟨…⟩ the average over directions, so Σ_q V_q² f = (e²ħω/4π²ε_v ε*) ∫dq ⟨f⟩. From here on energies are in units of ħω and lengths in units of r_p, which makes ħ²/2m = 1. Dividing by (ħω)² and measuring q in 1/r_p gives the prefactor e²/(4π²ε_v ε* r_p ħω) = 2α/π:

Σ_q V_q² f → (2α/π) ∫₀^∞ dq ⟨f⟩.

The problem contains the single parameter α.

**Second order: binding, mass and phonon number**

The term e^{iq·r}b_q removes a phonon q and gives its momentum to the electron, so the total momentum P is conserved. At fixed P a state is labelled by the phonon numbers n_q, the electron carrying P − Σ q n_q:

H_P = (P − Σ q b†b)² + Σ b†b + Σ V_q (b_q + b_q†).

Relative to the phonon vacuum, of energy P², one phonon q and two phonons q, q′ with Q = q + q′ cost

A_q = 1 + q² − 2P·q, D = 2 + Q² − 2P·Q.

Since A_q = |q − P|² + 1 − P², it is positive for P < 1. Above P = 1 the electron can emit a real phonon and the formulas below fail. They already fail just below P = 1, where the phonon number found below diverges; the mass needs them only at small P.

Second-order perturbation theory gives E = P² − S with S = Σ V_q²/A_q. Let μ be the cosine between P and q. The integrand is unchanged under q → −q, μ → −μ, so the q integral may be extended to the whole line with a factor ½, and ∫dx/(x² + c²) = π/c applies with c² = 1 − P²μ²:

S = (2α/π)(1/4) ∫₋₁¹ dμ ∫ dq /[(q − Pμ)² + c²] = (α/2) ∫₋₁¹ dμ /√(1 − P²μ²) = α arcsin(P)/P.

With arcsin P = P + P³/6 + …,

E(P) = −α + P²(1 − α/6) + …

To first order in α, then, E_b = αħω. The free energy-momentum relation is P² in these units, so the coefficient of P² is m/m*, and m*/m = 1 + α/6 + O(α²). The mass rises because a moving electron comes closer in energy to the one-phonon states with q along P and recedes by the same amount 2|P·q| from those with q opposite; the terms linear in P cancel, and since 1/A_q is convex the nearer states win at order P², so the moving electron is pushed down more. The forms 1 + α/6 and 1/(1 − α/6) differ at order α², which this order does not determine.

The first-order state is |0⟩ − Σ (V_q/A_q) b_q†|0⟩, with mean phonon number N = Σ V_q²/A_q². Using ∫dx/(x² + c²)² = π/2c³ and the antiderivative μ/√(1 − P²μ²) of (1 − P²μ²)^(−3/2),

N = (2α/π)(1/4)(π/2) · 2/√(1 − P²) = α/(2√(1 − P²)) = α(1/2 + P²/4 + …).

**The meaning of the radius**

With the electron coordinate r_e restored, the P = 0 state is |0⟩ − Σ (V_q/A_q) e^{−iq·r_e} b_q†|0⟩, so for an electron found at r_e the displacement is ⟨b_q⟩ = −V_q e^{−iq·r_e}/(1 + q²). A test electron at r_e + r has energy W = Σ V_q(e^{iq·(r_e + r)}⟨b_q⟩ + c.c.) = −Σ 2V_q² cos(q·r)/(1 + q²). The angular average of cos(q·r) is sin(qr)/qr. Splitting 1/[q(1 + q²)] = 1/q − q/(1 + q²), and using ∫₀^∞ sin(qr)/q dq = π/2 and ∫₀^∞ q sin(qr)/(1 + q²) dq = (π/2) exp(−r), the latter from the pole at q = i,

W(r) = −2α [1 − exp(−r)]/r.

Since 2αħω r_p = e²/(4πε_v ε*), the potential W/(−e) is that of a positive charge. Gauss's law gives the charge inside r as −r² d/dr of (e/ε*)[1 − exp(−r)]/r, that is

Q(r) = (e/ε*)[1 − (1 + r) exp(−r)].

The total e/ε* added to the clamped-ion charge −e/ε∞ gives −e/ε_s, the static screening. The radial distribution is dQ/dr ∝ r exp(−r), normalized to one, with mean radius ∫r² exp(−r) dr = 2. Thus r_p is the decay length of the cloud at leading order; only 1 − 2exp(−1) = 0.26 of the charge lies inside it, and the mean radius is 2r_p.

**Two bounds valid for every α**

At P = 0 take a product of coherent states, b_q|f⟩ = f_q|f⟩ with real f_q = f_{−q} (the Lee-Low-Pines state). Normal ordering gives ⟨n_q n_q′⟩ = f_q² f_q′² + δ_qq′ f_q², so ⟨(Σ q n_q)²⟩ = (Σ q f_q²)² + Σ q² f_q², and the first term vanishes by inversion symmetry. The energy Σ[(1 + q²)f_q² + 2V_q f_q] is least at f_q = −V_q/(1 + q²), where it equals −Σ V_q²/(1 + q²) = −α. The variational principle gives

E_b ≥ αħω for every α, in this model.

A second trial state localizes the electron in ψ ∝ exp(−r²/2s²) and lets the phonons relax around the density n = |ψ|² (the Pekar state). The kinetic energy is ∫|∇ψ|² = ⟨r²⟩/s⁴ = 3/2s². The form factor of n ∝ exp(−r²/s²) is ρ_q = exp(−q²s²/4), and the relaxation gain found above is (2α/π)∫exp(−q²s²/2)dq = (2α/π)√(π/2)/s = c/s with c = α√(2/π). In u = 1/s the energy 3u²/2 − cu is least at u = c/3 and equals −c²/6 = −α²/3π. This bound is stronger than the first only for α > 3π = 9.4, and shows that at large α the binding grows at least as α².

**Fourth order: the error of the leading terms**

Write the state as |0⟩ + Σ c_q b_q†|0⟩ + ½ Σ c_qq′ b_q†b_q′†|0⟩ + … with symmetric c_qq′, and E = P² + Δ. Projecting the Schrödinger equation on zero, one and two phonons gives

Δ = Σ V_q c_q
(A_q − Δ) c_q = −V_q − Σ_q′ V_q′ c_qq′
(D − Δ) c_qq′ = −V_q c_q′ − V_q′ c_q − (three-phonon term).

The three-phonon amplitude is of order V³, enters c_qq′ at order V⁴ and Δ at order V⁶, and is dropped. At lowest order c_q = −V_q/A_q, Δ = −S and c_qq′ = V_qV_q′(1/A_q + 1/A_q′)/D. Inserting these in the second equation, with 1/(A − Δ) ≈ 1/A − S/A², gives c_q = −V_q/A_q + V_q S/A_q² − Σ_q′ V_q′ c_qq′/A_q. The first equation then yields Δ = −S + E₄ with

E₄ = SN − Σ V_q²V_q′² [1/(A_q² D) + 1/(A_q A_q′ D)].

The first term in the bracket, called uncrossed, reabsorbs the later phonon first; the crossed term reabsorbs the earlier one first.

At P = 0, SN = α²/2, A_q = 1 + q², and D = 2 + q² + q′² + 2qq′μ has the angular average

⟨1/D⟩ = ln{[2 + (q + q′)²]/[2 + (q − q′)²]}/(4qq′).

With E_b = α + c_E α²,

c_E = (4/π²) ∫∫ dq dq′ [1/A_q² + 1/(A_q A_q′)] ⟨1/D⟩ − 1/2.

Its sign follows without computing. Symmetrizing the bracket in q and q′ gives (A + A′)²/(2A²A′²). If D were A + A′, the sum would be Σ V²V′²(A + A′)/(2A²A′²) = SN and E₄ would vanish. In fact D = A + A′ + 2q·q′, and since 1/x is convex and q·q′ averages to zero, ⟨1/D⟩ > 1/(A + A′). So c_E > 0, and it is only the remainder left by the correlated recoil 2q·q′.

For the mass, each denominator has the form (x − 2P·u)^(−n) = x^(−n)[1 + nσ + n(n + 1)σ²/2 + …] with σ = 2P·u/x, where u is q, q′ or Q and x is the P = 0 value. In a product of such factors the first-order terms cancel under q, q′ → −q, −q′, and the second-order terms add to ½Σ n_iσ_i² + ½(Σ n_iσ_i)². The integral is isotropic, so P may be averaged over directions with ⟨(P·u)(P·v)⟩ = P² u·v/3. With w_i = u_i/x_i, each integrand is multiplied by

(2P²/3) [Σ n_i w_i² + |Σ n_i w_i|²],

where n = 2 for q and 1 for Q in the uncrossed term, and n = 1 for each of q, q′, Q in the crossed term. The product SN contributes α²(1 + P²/6)(1/2 + P²/4), with P² coefficient 1/4 + 1/12 = 1/3.

The integrals are done numerically, once as written and once after setting each 1/x = ∫exp(−xt)dt, which makes the momentum integrals Gaussian. The two routes are required to agree within 2 × 10⁻⁵ in c_E and c_P. The uncrossed and crossed parts give

c_E = 0.32769 + 0.18823 − 1/2 = 0.01592
c_P = 1/3 − 0.21133 − 0.11785 = 0.00415.

Thus m/m* = 1 − α/6 + c_P α². Inverting with 1/(1 − y) = 1 + y + y² and y = α/6 − c_P α²,

m*/m = 1 + α/6 + (1/36 − c_P)α² = 1 + α/6 + 0.02363 α² + O(α³).

The correct α² coefficient lies between the value 0 of 1 + α/6 and the value 0.02778 of 1/(1 − α/6), nearer the second.

The numerical check tests these steps by independent routes. Among them is a diagonalization of H_P with six modes, which confirms S, E₄, N and ⟨b_q⟩ at weak coupling. With the coupling raised until S = 2, the coherent state gives −2.000 ħω and the diagonalization, restricted to at most eight phonons, −2.194 ħω. More phonons can only lower the latter, so the bound holds there and is not saturated. That model has six modes only, and its gap is no estimate for the continuum.

**Results**

GaAs: E_b = 0.0704 × 36 meV = 2.53 meV, or 29 K. The α² term is 0.0028 meV, a fraction c_E α = 0.0011 of the leading term. With α/6 = 0.0117, the four mass forms (1 + α/6, 1/(1 − α/6), the series to α², and 1/(1 − α/6 + c_P α²)) give 1.0117, 1.0119, 1.0118, 1.0118. N = 0.035.

CdTe: E_b = 0.3119 × 21 meV = 6.55 meV, or 76 K, raised by 0.03 meV (0.5 % of the leading term) to 6.58 meV. The four forms give 1.052, 1.055, 1.0543, 1.0544, a spread of 0.27 % of the smallest. N = 0.16.

LiF: αħω = 4.93 × 82 meV = 404 meV, or 4700 K, is a lower bound on E_b in the model. The Pekar bound, 212 meV, is weaker because α < 3π. The α² term adds 32 meV, 8 % of the leading term, for a partial sum of 436 meV, which the expansion does not show to be a bound and whose error is not controlled, since the α³ term has not been computed. The leading-order N = 2.5 suggests that states with several phonons carry much weight, so the omitted orders cannot be assumed small. The four mass forms give 1.8, 5.6, 2.4 and 3.6, a spread of about 200 % of the smallest. They coincide through order α, and the last two through order α², so they differ only in the higher orders that each form implies. For the last two this difference, 1.2, is comparable with the enhancement 1.4 kept to order α², and the true higher orders have not been computed: this expansion does not determine the LiF mass.

Two limits of the model itself matter. First, phonon wavevectors are confined to the Brillouin zone. Replacing it by a sphere of equal volume, (4π/3)q_D³ = (2π)³/(a³/4) for the fcc primitive cell a³/4, gives q_D = (24π²)^(1/3)/a = 6.187/a, and stopping ∫dq/(1 + q²) at q_D r_p multiplies αħω by (2/π)arctan(q_D r_p). For GaAs q_D r_p = 1.085 × 39.74 = 43.1 and the factor is 0.985; for CdTe it is also 0.985. This 1.5 % reduction exceeds the α² correction in both, but it holds only for the parabolic band, which at q_D would have the energy ħ²q_D²/2m = 67 eV in GaAs and 38 eV in CdTe, far more than the width of a real conduction band. A band that rises more slowly has smaller energy denominators at large q, which tends to raise the binding, and by an amount that need not be as small as 1.5 %, so neither the sign nor the size of the net short-wavelength correction is fixed here. For LiF, q_D r_p = 11.4 and the factor is 0.94, so the bound becomes 404 × 0.9445 ≈ 380 meV. There r_p/a = 1.85, against 7.0 and 6.9 for GaAs and CdTe, and the continuum form of V_q, constant ω and the parabolic band are doubtful.

Second, α ∝ 1/ε∞ − 1/ε_s, so

∂ln α/∂ln ε∞ = −(1/ε∞) ε* = −ε_s/(ε_s − ε∞), ∂ln α/∂ln ε_s = ε∞/(ε_s − ε∞).

These are −6.5 and 5.5 for GaAs, −3.45 and 2.45 for CdTe, −1.27 and 0.27 for LiF. A rounding of 0.5 in ε∞ = 11 is 4.5 %, which changes α by about 6.5 × 4.5 % ≈ 30 % in linear estimate. A rounding of 0.5 in ε_s = 13 is 3.8 % and changes α by about 5.5 × 3.8 % ≈ 21 %, and the two changes can add. For GaAs these inputs therefore support only α between about 0.035 and 0.11, E_b of roughly 1 to 4 meV and a mass enhancement between about 0.6 and 1.8 %: the order of magnitude, but not the first figure. For CdTe a rounding of 0.5 in ε_s = 10 is 5 % and changes α by about 2.45 × 5 % ≈ 12 %, so the inputs, with their roundings combined, support α between about 0.26 and 0.36, E_b of roughly 5.5 to 7.5 meV and a mass enhancement between about 4.5 and 6.3 %. The further digits above serve only to compare formulas at fixed inputs. The input m is the bare mass, whereas a measured mass already contains m*/m. Since α ∝ √m, confusing the two shifts α by half the enhancement, which is about 0.6 % for GaAs and 2.7 % for CdTe, both lost in the input uncertainty, and is not small for LiF.

**Comparison of estimate and solution**

The estimated length r_p is exactly the decay length of the leading-order cloud, although the mean radius of the induced charge is twice as large.

The estimated binding αħω equals the leading-order result, factor included. The factor ½ carries over for a derived reason: the coherent-state energy is quadratic in f_q, so the interaction Σ 2V_q f_q = −2α is half paid back, by phonon energy Σ f_q² = α/2 and recoil energy Σ q²f_q² = α/2. That the cut-off Coulomb depth U equals the leading-order depth W(0) = −2α depends on defining r_p by ħ²/2mr² = ħω; dropping the 2 there would have changed the estimate by √2. Within the continuum model the estimate falls short of the partial sum to α² by 0.1 % (GaAs) and 0.5 % (CdTe) of itself, and for LiF it is a lower bound.

The phonon number is α/2, half the estimate. The mass estimate m*/m − 1 ~ α has the right power but is six times too large at leading order: 0.070 against 0.012 for GaAs and 0.31 against 0.054 for CdTe, the latter with its α² term. The 1/6 is the P² coefficient of arcsin(P)/P and needs the angular integral. For LiF the mass is left open by the estimate and by the series alike, and the usable statements are the value of α, the scale r_p of about two lattice constants (its meaning as the decay length of the cloud was derived only at leading order in α, so it is not the size of the LiF polaron), and a binding of at least about 0.4 eV in the model.

Computed results

```
Universal numbers (units hw = r_p = 1)
Ry = 13.6057 eV; hbar^2/2m_e = 3.8100 eV A^2
P^2 coefficient of S/alpha = 0.1667, of N/alpha = 0.2500
two-phonon terms P=0: uncrossed 0.32769, crossed 0.18823
two-phonon P^2 terms: uncrossed 0.21133, crossed 0.11785
cE = 0.01592 (time), 0.01592 (momentum)
cP = 0.00415 (time), 0.00415 (momentum)
mass alpha^2 coefficient 1/36 - cP = 0.02363; 1/36 = 0.02778
cloud: charge fraction inside r_p = 0.2642, mean radius = 2.000 r_p
Pekar beats -alpha above alpha = 3 pi = 9.425
six-mode model: coherent -2.0000 hw, diagonalized -2.1941 hw
q_D * a (fcc) = 6.1873
--- GaAs, rough inputs: eps_inf 11, eps_s 13, hw 36 meV, m 0.067 m_e, a 5.7 A
1/eps* = 0.01399, eps* = 71.50, sqrt(m Ry/hw) = 5.032
alpha = 0.0704, alpha/6 = 0.0117, phonons alpha/2 = 0.0352
r_p = 39.74 A, r_p/a = 6.97
E_b order alpha = 2.534 meV = 29.4 K
alpha^2 term = 0.0028 meV, relative cE*alpha = 0.0011
E_b to alpha^2 = 2.536 meV; Pekar binding = 0.0189 meV
m*/m: 1+a/6 = 1.0117, 1/(1-a/6) = 1.0119
m*/m: series a^2 = 1.0118, inverse series a^2 = 1.0118
mass spread = 0.014 %, m* (series a^2) = 0.0678 m_e
q_D = 1.085 1/A, q_D r_p = 43.14, cutoff factor = 0.9852
dln(alpha)/dln(eps_inf) = -6.50, dln(alpha)/dln(eps_s) = 5.50
--- CdTe, rough inputs: eps_inf 7.1, eps_s 10, hw 21 meV, m 0.09 m_e, a 6.5 A
1/eps* = 0.04085, eps* = 24.48, sqrt(m Ry/hw) = 7.636
alpha = 0.3119, alpha/6 = 0.0520, phonons alpha/2 = 0.1559
r_p = 44.90 A, r_p/a = 6.91
E_b order alpha = 6.550 meV = 76.0 K
alpha^2 term = 0.0325 meV, relative cE*alpha = 0.0050
E_b to alpha^2 = 6.582 meV; Pekar binding = 0.2168 meV
m*/m: 1+a/6 = 1.0520, 1/(1-a/6) = 1.0548
m*/m: series a^2 = 1.0543, inverse series a^2 = 1.0544
mass spread = 0.271 %, m* (series a^2) = 0.0949 m_e
q_D = 0.952 1/A, q_D r_p = 42.74, cutoff factor = 0.9851
dln(alpha)/dln(eps_inf) = -3.45, dln(alpha)/dln(eps_s) = 2.45
--- LiF, rough inputs: eps_inf 1.9, eps_s 9.0, hw 82 meV, m 0.85 m_e, a 4.0 A
1/eps* = 0.41520, eps* = 2.41, sqrt(m Ry/hw) = 11.876
alpha = 4.9309, alpha/6 = 0.8218, phonons alpha/2 = 2.4654
r_p = 7.39 A, r_p/a = 1.85
E_b order alpha = 404.333 meV = 4692.1 K
alpha^2 term = 31.7393 meV, relative cE*alpha = 0.0785
E_b to alpha^2 = 436.072 meV; Pekar binding = 211.5402 meV
m*/m: 1+a/6 = 1.8218, 1/(1-a/6) = 5.6121
m*/m: series a^2 = 2.3963, inverse series a^2 = 3.5831
mass spread = 208.052 %, m* (series a^2) = 2.0368 m_e
q_D = 1.547 1/A, q_D r_p = 11.44, cutoff factor = 0.9445
dln(alpha)/dln(eps_inf) = -1.27, dln(alpha)/dln(eps_s) = 0.27
```
